**Velocity scaling under a scissor correction**

For $H=H_0+\Delta P_c$, where $P_c$ projects on the empty bands and $\Delta$ is a constant shift, velocity elements between states of different energy scale by the ratio of corrected to uncorrected energy difference. The program asserts this for a one-dimensional crystal with a nonlocal potential, for a finite chain and for a cubic four-band model. In the crystals the velocity comes from numerical differentiation of the rediagonalized, corrected Hamiltonian; in the chain it comes from the motion of an evolving state. The chain's polarizability in an applied field also agrees with the scaled velocities and disagrees with the unscaled ones. For the cubic model the program asserts the cancellation between the contact and interband terms, and the agreement of the static constant with the integral over the shifted absorption spectrum. The output shows $\varepsilon_\infty$ falling from 5.22 to 4.40 on correction, and to 3.23 if the velocities are wrongly left unscaled. The last lines give the estimated sizes of local fields, electron-hole attraction, an energy-dependent shift, a gate field and thermal excitation.

## Program and output

```python
"""Velocity matrix elements of a scissor-corrected Hamiltonian.
Result under test: for H = H0 + Delta*Pc (Pc = projector on empty bands),
  <n|v|m> = (E'_n - E'_m)/(E_n - E_m) * <n|v0|m>,   v = (i/hbar)[H, r],
with E the uncorrected and E' the corrected energies. Filled-to-empty elements
grow by 1 + Delta/(E_c - E_v); elements within either set do not change.
Energies in eV, lengths in nm; the arrays called 'vel' hold hbar*v in eV nm.
"""
import numpy as np
from scipy.linalg import expm
from scipy import constants as const

hbar_evs = const.hbar / const.e
h2m = const.hbar**2 / (2 * const.m_e * const.e) * 1e18      # hbar^2/2m, eV nm^2
e2 = const.e / (4 * np.pi * const.epsilon_0) * 1e9          # Gaussian e^2, eV nm
rydberg = const.physical_constants["Rydberg constant times hc in eV"][0]
bohr = const.physical_constants["Bohr radius"][0] * 1e9
delta = 1.7                                                # scissor shift, eV


def ratio_matrix(old, new):
    """Corrected over uncorrected energy differences; 1 on the diagonal."""
    one = np.eye(len(old))
    return (new[:, None] - new[None, :] + one) / (old[:, None] - old[None, :] + one)


# ---------- Test A: continuum crystal in one dimension, nonlocal potential ----------
g_vectors = 2 * np.pi / 0.4 * np.arange(-7, 8)
filled_1d = 2


def crystal_1d(k):
    q = k + g_vectors
    size = len(q)
    upper = (-2.0 * np.eye(size, k=1) + (1.0 + 0.7j) * np.eye(size, k=2))
    form = np.exp(-0.5 * (0.05 * q)**2)
    return np.diag(h2m * q**2) + upper + upper.conj().T + 4.0 * np.outer(form, form)


def rigid(energy):
    return np.where(np.arange(len(energy)) >= filled_1d, delta, 0.0)


def stretched(energy):
    empty = np.arange(len(energy)) >= filled_1d
    return np.where(empty, delta + 0.1 * energy, -0.05 * energy)


def corrected_1d(k, shift):
    energy, u = np.linalg.eigh(crystal_1d(k))
    return (u * (energy + shift(energy))) @ u.conj().T


k0, dk = 0.37 * np.pi / 0.4, 1e-4
en1, u1 = np.linalg.eigh(crystal_1d(k0))
vel0_1d = u1.conj().T @ (crystal_1d(k0 + dk) - crystal_1d(k0 - dk)) @ u1 / (2 * dk)
off = ~np.eye(len(en1), dtype=bool)
for shift in (rigid, stretched):
    slope = (corrected_1d(k0 + dk, shift) - corrected_1d(k0 - dk, shift)) / (2 * dk)
    vel_1d = u1.conj().T @ slope @ u1
    law = vel0_1d * ratio_matrix(en1, en1 + shift(en1))
    assert np.max(np.abs(vel_1d - law)[off]) < 1e-5
    if shift is rigid:
        assert np.max(np.abs(np.diag(vel_1d - vel0_1d))) < 1e-5
        # scaling p/m alone, without the nonlocal commutator, must fail
        p_over_m = u1.conj().T @ np.diag(2 * h2m * (k0 + g_vectors)) @ u1
        bad = p_over_m * ratio_matrix(en1, en1 + shift(en1))
        block = (slice(filled_1d, None), slice(0, filled_1d))
        nonlocal_error = (np.linalg.norm((bad - vel_1d)[block])
                          / np.linalg.norm(vel_1d[block]))
        assert nonlocal_error > 0.01
    else:
        bands = []
        for k in (k0 - dk, k0 + dk):
            e_k = np.linalg.eigvalsh(crystal_1d(k))
            bands.append(e_k + shift(e_k))
        band_slope = (bands[1] - bands[0]) / (2 * dk)
        assert np.max(np.abs(np.diag(vel_1d).real - band_slope)) < 1e-5
        assert np.max(np.abs(np.diag(vel_1d - vel0_1d))) > 1e-3

# ---------- Test B: finite chain, real motion and real polarization ----------
sites, filled = 24, 12
j = np.arange(sites)
x_op = np.diag(0.2 * (j - j.mean()) + 0.03 * (-1.0)**j)
hop = np.where(j[:-1] % 2 == 0, 1.2, 0.8)
h_chain = np.diag(2.0 * (-1.0)**j) + np.diag(hop, 1) + np.diag(hop, -1)
en, phi = np.linalg.eigh(h_chain)
h_sc = h_chain + delta * phi[:, filled:] @ phi[:, filled:].T
en_sc = en + delta * (j >= filled)
vel0 = phi.T @ (1j * (h_chain @ x_op - x_op @ h_chain)) @ phi
vel_law = vel0 * ratio_matrix(en, en_sc)

v_state = filled - 1
c_state = filled + int(np.argmax(np.abs(vel0[filled:, v_state])))
coef = np.zeros(sites, complex)
coef[v_state], coef[c_state] = np.sqrt(0.5), 1j * np.sqrt(0.5)
centre = []
for time in (-1e-3, 1e-3):                                # in units hbar/eV
    psi = expm(-1j * h_sc * time) @ (phi @ coef)
    centre.append((psi.conj() @ x_op @ psi).real)
motion = (centre[1] - centre[0]) / 2e-3
assert abs(motion) > 1e-3
assert abs(motion - (coef.conj() @ vel_law @ coef).real) < 1e-5
assert abs(motion - (coef.conj() @ vel0 @ coef).real) > 1e-3

moment = []
for force in (-1e-4, 1e-4):                               # eV/nm
    occ = np.linalg.eigh(h_sc + force * x_op)[1][:, :filled]
    moment.append(np.trace(occ.T @ x_op @ occ))
alpha_field = -(moment[1] - moment[0]) / 2e-4
gap_cv = en_sc[filled:, None] - en_sc[None, :filled]
alpha_law = 2 * np.sum(np.abs(vel_law[filled:, :filled])**2 / gap_cv**3)
alpha_unscaled = 2 * np.sum(np.abs(vel0[filled:, :filled])**2 / gap_cv**3)
assert abs(alpha_field / alpha_law - 1) < 1e-5
assert alpha_unscaled < 0.9 * alpha_field

# ---------- Worked example: cubic crystal, one s-like and three p-like bands ----------
a = 0.25            # cell edge, nm
gap = 4.0           # uncorrected gap at the zone centre, eV
b_s = 1.0           # s band: gap + b_s * sum(1 - cos)
w_long, w_side = 1.0, 0.2   # p bands: dispersion along and across the orbital axis
s_p = 1.0           # s-p coupling i * s_p * sin(k_i a), eV
dip = 0.08          # on-site s-p dipole length, nm
dip_x = np.zeros((4, 4))
dip_x[0, 1] = dip_x[1, 0] = dip


def h_model(theta):
    """Bloch matrix for rows theta = k*a; basis s, px, py, pz."""
    bend = 1 - np.cos(theta)
    h = np.zeros((len(theta), 4, 4), complex)
    h[:, 0, 0] = gap + b_s * bend.sum(axis=1)
    for i in range(3):
        h[:, i + 1, i + 1] = (-w_long * bend[:, i]
                              - w_side * (bend.sum(axis=1) - bend[:, i]))
        h[:, 0, i + 1] = 1j * s_p * np.sin(theta[:, i])
        h[:, i + 1, 0] = -1j * s_p * np.sin(theta[:, i])
    return h


def h_in_gauge(theta, shift_k, scissor):
    """Hamiltonian with k_x moved by shift_k, on-site dipoles included."""
    h = h_model(theta + np.array([shift_k * a, 0.0, 0.0]))
    if scissor:
        top = np.linalg.eigh(h)[1][:, :, 3]
        h = h + delta * top[:, :, None] * top[:, None, :].conj()
    turn = expm(-1j * dip_x * shift_k)
    return turn @ h @ turn.conj().T


def vertices(theta, scissor, step=2e-3):
    """hbar*v_x and the second-order (contact) vertex in the band basis."""
    energy, u = np.linalg.eigh(h_model(theta))
    ud = u.conj().transpose(0, 2, 1)
    plus, zero, minus = [h_in_gauge(theta, s, scissor) for s in (step, 0.0, -step)]
    return (energy, ud @ ((plus - minus) / (2 * step)) @ u,
            ud @ ((plus - 2 * zero + minus) / step**2) @ u)


def grid(n):
    t = 2 * np.pi * (np.arange(n) + 0.5) / n
    return np.stack(np.meshgrid(t, t, t, indexing="ij"), axis=-1).reshape(-1, 3)


prefactor = 8 * np.pi * e2 * 2 / a**3                      # factor 2 for spin


def cell_mean(values):
    return np.mean(np.sum(values, axis=1))


def screening(n):
    energy, v_old, _ = vertices(grid(n), False)
    _, v_new, contact = vertices(grid(n), True)
    e_cv = energy[:, 3:4] - energy[:, :3]
    return e_cv, v_old, v_new, contact


e_cv, v_old, v_new, contact = screening(20)
e_new = e_cv + delta
old_cv, new_cv = v_old[:, 3, :3], v_new[:, 3, :3]
assert np.max(np.abs(new_cv - old_cv * e_new / e_cv)) < 1e-5
assert np.max(np.abs(v_new[:, :3, :3] - v_old[:, :3, :3])) < 1e-5
assert np.max(np.abs(v_new[:, 3, 3] - v_old[:, 3, 3])) < 1e-5
assert e_cv.min() >= gap

eps_old = 1 + prefactor * cell_mean(np.abs(old_cv)**2 / e_cv**3)
eps_new = 1 + prefactor * cell_mean(np.abs(new_cv)**2 / e_new**3)
eps_unscaled = 1 + prefactor * cell_mean(np.abs(old_cv)**2 / e_new**3)
e_c, _, v_c, _ = screening(12)
eps_coarse = 1 + prefactor * cell_mean(np.abs(v_c[:, 3, :3])**2 / (e_c + delta)**3)
assert abs(eps_coarse - eps_new) < 2e-3

# Dispersion integral over the uncorrected absorption spectrum moved up by delta
x_squared = np.abs(old_cv)**2 / e_cv**2
weight, edges = np.histogram(e_cv.ravel(), bins=2000, weights=x_squared.ravel())
middle = 0.5 * (edges[1:] + edges[:-1])
eps2_area = 4 * np.pi**2 * e2 * 2 / a**3 * weight / len(e_cv)
eps_dispersion = 1 + 2 / np.pi * np.sum(eps2_area / (middle + delta))
assert abs(eps_dispersion - eps_new) < 1e-3

# No Drude weight: contact term balances the interband term
contact_mean = np.mean(np.einsum("kvv->k", contact[:, :3, :3]).real)
inter_mean = 2 * cell_mean(np.abs(new_cv)**2 / e_new)
inter_unscaled = 2 * cell_mean(np.abs(old_cv)**2 / e_new)
assert abs(contact_mean / inter_mean - 1) < 1e-4
assert abs(contact_mean / inter_unscaled - 1) > 0.05
strength_old = 2 * cell_mean(np.abs(old_cv)**2 / e_cv) / h2m
strength_new = 2 * cell_mean(np.abs(new_cv)**2 / e_new) / h2m
assert strength_new > strength_old

# ---------- Sizes of neglected effects ----------
# Gaussian s and p functions of one width: dipole = width, and the transition
# density has the Fourier amplitude G * dip * exp(-G^2 dip^2 / 2)
xs = np.linspace(-1.0, 1.0, 4001)
s_fun = np.exp(-xs**2 / (4 * dip**2))
s_fun /= np.sqrt(np.sum(s_fun**2) * (xs[1] - xs[0]))
pair = s_fun * s_fun * xs / dip
g1 = 2 * np.pi / a
assert abs(np.sum(pair * xs) * (xs[1] - xs[0]) - dip) < 1e-8
amplitude = np.sum(pair * np.sin(g1 * xs)) * (xs[1] - xs[0])
assert abs(amplitude - g1 * dip * np.exp(-(g1 * dip)**2 / 2)) < 1e-8
m = np.arange(-5, 6)
g_sq = g1**2 * (m[:, None, None]**2 + m[None, :, None]**2 + m[None, None, :]**2)
local_factor = (np.sum(np.exp(-g_sq * dip**2)) - 1) / 3
eps_local = 1 + (eps_new - 1) / (1 + (eps_new - 1) * local_factor)

stretch = 0.1
eps_stretch = 1 + prefactor * cell_mean(x_squared / (e_new + stretch * (e_cv - gap)))

t = 1e-2
line = np.array([[-t, 0, 0], [0, 0, 0], [t, 0, 0]], float)
levels = np.linalg.eigvalsh(h_model(line))
curve_c = (levels[0, 3] - 2 * levels[1, 3] + levels[2, 3]) * (a / t)**2
sum_v = levels[:, :3].mean(axis=1)
curve_v = -(sum_v[0] - 2 * sum_v[1] + sum_v[2]) * (a / t)**2
mass_c, mass_v = 2 * h2m / curve_c, 2 * h2m / curve_v
mass_r = 1 / (1 / mass_c + 1 / mass_v)
binding = rydberg * mass_r / eps_new**2
radius = bohr * eps_new / mass_r
field = 5.0                                               # MV/cm
force = field * 0.1                                       # eV/nm
electro_optic = (h2m / mass_r * force**2)**(1 / 3)
kt = const.k * 400.0 / const.e
log_carriers = -(gap + delta) / (2 * kt) / np.log(10)

# ---------- Output ----------
print(f"cell edge a = {a:.2f} nm; uncorrected gap = {gap:.2f} eV")
print(f"scissor shift = {delta:.2f} eV; corrected gap = {gap + delta:.2f} eV")
print(f"s-band parameter = {b_s:.2f} eV; s-p coupling = {s_p:.2f} eV")
print(f"p-band parameters along, across = {w_long:.2f}, {w_side:.2f} eV")
print(f"on-site dipole length = {dip:.3f} nm")
for name, point in (("zone centre", [0, 0, 0]), ("zone face (pi/a,0,0)", [np.pi, 0, 0])):
    theta = np.array([point], float)
    e_p, vo, _ = vertices(theta, False)
    _, vn, _ = vertices(theta, True)
    size_o, size_n = [np.linalg.norm(v[0, 3, :3]) for v in (vo, vn)]
    trans = e_p[0, 3] - e_p[0, 0]
    assert abs(size_n / size_o - (trans + delta) / trans) < 1e-5
    to_si = 1e-9 / hbar_evs
    print(f"{name}: transition {trans:.3f} -> {trans + delta:.3f} eV")
    print(f"  hbar*|v_cv| {size_o:.4f} -> {size_n:.4f} eV nm")
    print(f"  |v_cv| {size_o * to_si:.3e} -> {size_n * to_si:.3e} m/s")
    print(f"  velocity ratio (computed) = {size_n / size_o:.4f}")
    print(f"  |x_cv| before, after = {size_o / trans:.4f}, {size_n / (trans + delta):.4f} nm")
print(f"eps_inf uncorrected = {eps_old:.3f}")
print(f"eps_inf corrected, scaled velocities = {eps_new:.3f}")
print(f"eps_inf corrected energies, unscaled velocities = {eps_unscaled:.3f}")
print(f"eps_inf from the shifted absorption spectrum = {eps_dispersion:.3f}")
print(f"oscillator strength per cell: {strength_old:.3f} -> {strength_new:.3f} electrons")
print(f"contact term, corrected = {contact_mean:.5f} eV nm^2")
print(f"interband term, scaled velocities = {inter_mean:.5f} eV nm^2")
print(f"interband term, unscaled velocities = {inter_unscaled:.5f} eV nm^2")
print(f"1D crystal: error from scaling p/m alone = {100 * nonlocal_error:.1f} %")
print(f"chain polarizability/e^2 per spin, applied field = {alpha_field:.5f} nm^2/eV")
print(f"  scaled velocities = {alpha_law:.5f} nm^2/eV")
print(f"  unscaled velocities = {alpha_unscaled:.5f} nm^2/eV")
print(f"neglected: local-field factor = {local_factor:.4f}")
print(f"  eps_inf with local fields (Hartree) = {eps_local:.3f}")
print(f"neglected: shift growing by {stretch:.2f} eV per eV, eps_inf = {eps_stretch:.3f}")
print(f"masses: electron {mass_c:.3f}, mean hole {mass_v:.3f}, reduced {mass_r:.3f} m")
print(f"neglected: exciton binding = {binding:.3f} eV, radius = {radius:.3f} nm")
print(f"neglected: electro-optic energy at {field:.1f} MV/cm = {electro_optic:.3f} eV")
print(f"neglected: log10 of exp(-gap/2kT) at 400 K = {log_carriers:.1f}")
print("all assertions hold")
```

Running it gives:

```
cell edge a = 0.25 nm; uncorrected gap = 4.00 eV
scissor shift = 1.70 eV; corrected gap = 5.70 eV
s-band parameter = 1.00 eV; s-p coupling = 1.00 eV
p-band parameters along, across = 1.00, 0.20 eV
on-site dipole length = 0.080 nm
zone centre: transition 4.000 -> 5.700 eV
  hbar*|v_cv| 0.5700 -> 0.8122 eV nm
  |v_cv| 8.660e+05 -> 1.234e+06 m/s
  velocity ratio (computed) = 1.4250
  |x_cv| before, after = 0.1425, 0.1425 nm
zone face (pi/a,0,0): transition 8.000 -> 9.700 eV
  hbar*|v_cv| 0.3900 -> 0.4729 eV nm
  |v_cv| 5.925e+05 -> 7.184e+05 m/s
  velocity ratio (computed) = 1.2125
  |x_cv| before, after = 0.0487, 0.0487 nm
eps_inf uncorrected = 5.220
eps_inf corrected, scaled velocities = 4.405
eps_inf corrected energies, unscaled velocities = 3.232
eps_inf from the shifted absorption spectrum = 4.405
oscillator strength per cell: 2.809 -> 3.414 electrons
contact term, corrected = 0.13009 eV nm^2
interband term, scaled velocities = 0.13009 eV nm^2
interband term, unscaled velocities = 0.08819 eV nm^2
1D crystal: error from scaling p/m alone = 23.5 %
chain polarizability/e^2 per spin, applied field = 0.01143 nm^2/eV
  scaled velocities = 0.01143 nm^2/eV
  unscaled velocities = 0.00592 nm^2/eV
neglected: local-field factor = 0.0364
  eps_inf with local fields (Hartree) = 4.030
neglected: shift growing by 0.10 eV per eV, eps_inf = 4.288
masses: electron 0.813, mean hole 1.925, reduced 0.572 m
neglected: exciton binding = 0.401 eV, radius = 0.408 nm
neglected: electro-optic energy at 5.0 MV/cm = 0.255 eV
neglected: log10 of exp(-gap/2kT) at 400 K = -35.9
all assertions hold
```
